\section*{Why Body Thickness Sets Subthreshold but Not Strong-Inversion Electron Density}

\section{The result}

An undoped semiconductor film of thickness $t$ lies between two identical gates at the same voltage. Let $N$ be the electron density per area of the whole film. At fixed gate voltage $V$, measured from flat band, the classical long-channel model gives
\begin{align}
N&\simeq n_i\,t\,e^{V/V_T} &&\text{(subthreshold)},\label{weak}\\
V&\simeq \frac{qN}{2C}+V_T\ln\frac{qN^2}{8\varepsilon V_T n_i} &&\text{(strong inversion)}.\label{strong}
\end{align}
Here $n_i$ is the intrinsic density, $V_T=kT/q$, $\varepsilon$ is the film permittivity and $C$ is the oxide capacitance per area of one gate. The second equation does not contain $t$.

In subthreshold the electrons are too few to disturb the potential. The gate fixes their density per volume, and a thicker film supplies more volume. In strong inversion the electrons screen the interior and take up gate voltage across the oxides. The gate then fixes the charge per area.

\section{Where thickness enters}

Let $x=0$ be the midplane and $x=\pm t/2$ the surfaces. The potential $\psi$ is zero where the electron density equals $n_i$. The electron Fermi level is constant, and holes, dopants and fields from source and drain are left out. With Boltzmann statistics, $n=n_ie^{\psi/V_T}$, and Poisson's equation is
\begin{equation}
\varepsilon\psi''=qn_i e^{\psi/V_T},\qquad \psi'(0)=0. \label{poisson}
\end{equation}
The sign is positive because electrons carry charge $-q$. Integrating from the midplane to one surface collects half the electrons. The displacement field there continues into the oxide, whose voltage drop is $V-\psi_s$:
\begin{equation}
\varepsilon\psi'(t/2)=\frac{qN}{2}=C(V-\psi_s). \label{gauss}
\end{equation}

Now multiply \eqref{poisson} by $\psi'$. The left side becomes the derivative of $\varepsilon\psi'^2/2$ and the right side that of $qV_Tn$. Integrating from the midplane, where $n=n_0$, to the surface, where $n=n_s$, gives
\begin{equation}
\frac{\varepsilon}{2}\left(\frac{qN}{2\varepsilon}\right)^2=qV_T(n_s-n_0)
\quad\Rightarrow\quad
n_s=n_0+\frac{qN^2}{8\varepsilon V_T}. \label{first}
\end{equation}
Since $\psi_s=V_T\ln(n_s/n_i)$, equation \eqref{gauss} becomes
\begin{equation}
V=\frac{qN}{2C}+V_T\ln\left[\frac{1}{n_i}\left(n_0+\frac{qN^2}{8\varepsilon V_T}\right)\right]. \label{master}
\end{equation}
Thickness enters through the midplane density $n_0$ alone. The question is how much $n_0$ matters beside the term in $N^2$.

\section{First contribution: volume}

When $N$ is small, the density is nearly uniform and $n_0\simeq N/t$. Poisson's equation then gives $\psi'=qNx/(\varepsilon t)$, so the potential rises from midplane to surface by
\begin{equation}
\psi_s-\psi_0=\int_0^{t/2}\frac{qNx}{\varepsilon t}\,dx=\frac{qNt}{8\varepsilon}.
\end{equation}
If this rise and the oxide drop $qN/(2C)$ are both much smaller than $V_T$, then $\psi\simeq V$ throughout the film. The volume density is $n_ie^{V/V_T}$, and multiplication by $t$ gives \eqref{weak}.

Take silicon at 300 K with $V_T=25.85$ mV, $n_i=10^{10}\ \mathrm{cm^{-3}}$, relative permittivity 11.7, and 2 nm of SiO$_2$ on each side, so that $C=1.727\ \mathrm{\mu F/cm^2}$. For $t=20$ nm and $V=0.2$ V,
\begin{equation}
N=10^{10}\times(20\times10^{-7})\times e^{0.2/0.02585}
=4.58\times10^7\ \mathrm{cm^{-2}}.
\end{equation}
The oxide drop and the rise inside the film are each about $2\ \mathrm{\mu V}$, far below $V_T$. Solving Poisson's equation numerically for 20 and 40 nm gives a density ratio of 1.9996.

\section{Second contribution: screening inside the film}

The full solution shows what happens to $n_0$ as charge builds up. Try
\begin{equation}
\psi=\psi_0-2V_T\ln\cos\frac{2\beta x}{t},\qquad 0<\beta<\frac{\pi}{2}.
\end{equation}
Differentiating once and then again,
\begin{equation}
\psi'=\frac{4V_T\beta}{t}\tan\frac{2\beta x}{t},\qquad
\psi''=\frac{8V_T\beta^2}{t^2}\sec^2\frac{2\beta x}{t}.
\end{equation}
The density is $n=n_0\sec^2(2\beta x/t)$, so \eqref{poisson} holds if $n_0$ has the value below. The surface field and \eqref{gauss} then give $N$:
\begin{equation}
n_0=\frac{8\varepsilon V_T\beta^2}{qt^2},\qquad
N=\frac{8\varepsilon V_T}{qt}\,\beta\tan\beta,\qquad
n_s=\frac{n_0}{\cos^2\beta}. \label{exact}
\end{equation}
The cosine must stay positive inside the film, which is why $\beta<\pi/2$. Consequently
\begin{equation}
n_0<\frac{2\pi^2\varepsilon V_T}{qt^2}, \label{ceiling}
\end{equation}
however large $V$ becomes, while $N$ and $n_s$ grow without limit in this model. Added electrons gather near the surfaces and shield the middle. Once the $N^2$ term in \eqref{master} far exceeds the ceiling \eqref{ceiling}, $n_0$ can be dropped and \eqref{strong} follows. Taking the square root of that comparison gives the sufficient condition
\begin{equation}
N\gg\frac{4\pi\varepsilon V_T}{qt},
\end{equation}
whose right side is about $1.1\times10^{12}\ \mathrm{cm^{-2}}$ for 20 nm.

At $V=1.0$ V the 20 nm film has $N=9.00\times10^{12}\ \mathrm{cm^{-2}}$. Its midplane density is $7.2\times10^{17}\ \mathrm{cm^{-3}}$, below the ceiling of $8.2\times10^{17}$, and its surface density is $6.1\times10^{19}\ \mathrm{cm^{-3}}$. The midplane term is thus 1.2\% of $n_s$, and through the logarithm it is worth only $0.012\,V_T\simeq0.3$ mV.

\section{Third contribution: voltage across the oxide}

The oxide turns a small change of surface potential into a small change of charge. By \eqref{gauss}, at fixed $V$,
\begin{equation}
\Delta N=-\frac{2C}{q}\,\Delta\psi_s.
\end{equation}
Going from 20 to 40 nm at 1.0 V lowers $\psi_s$ from 0.58259 to 0.58239 V. Hence
\begin{equation}
\Delta N=\frac{2(1.727\times10^{-6})(2.0\times10^{-4})}{1.602\times10^{-19}}
\simeq4.3\times10^9\ \mathrm{cm^{-2}},
\end{equation}
which is 0.05\% of $N$.

This feedback also works without screening inside the film. Suppose the film is so thin that $qNt/(8\varepsilon)\ll V_T$ even at large $N$. Then $n_s\simeq N/t$ and
\begin{equation}
V\simeq\frac{qN}{2C}+V_T\ln\frac{N}{n_it}. \label{thin}
\end{equation}
Differentiating at fixed $V$, with $dN=N\,d\ln N$, gives
\begin{equation}
0=\left(\frac{qN}{2C}+V_T\right)d\ln N-V_T\,d\ln t
\;\Rightarrow\;
\frac{d\ln N}{d\ln t}=\frac{1}{1+qN/(2CV_T)}.
\end{equation}
The exponent falls from 1 towards 0 once $N$ passes $2CV_T/q\simeq5.6\times10^{11}\ \mathrm{cm^{-2}}$. In this second limit the thickness survives in \eqref{thin}, but only inside a logarithm. The condition is demanding in silicon: for a 2 nm film the rise $qNt/(8\varepsilon)$ is about $0.5\,V_T$ at 0.7 V and $1.3\,V_T$ at 1.0 V. The limit is also classical, and in silicon films only a few nanometres thick quantum confinement makes $N$ depend much more strongly on $t$: at 3 nm and 1.0 V a self-consistent Schrödinger--Poisson solution gives an exponent of about 0.2, against 0.02 classically. Equation \eqref{thin} therefore isolates the oxide feedback but does not describe a real ultrathin silicon film.

\section{Weighing the contributions}

The solution \eqref{exact} gives the thickness exponent $S=d\ln N/d\ln t$ at any fixed $V$. Define $g=\beta\tan\beta$ and $a=4\varepsilon/(Ct)$, so that $qN/(2CV_T)=ag$. The voltage balance reads
\begin{equation}
\frac{V}{V_T}=\ln\frac{8\varepsilon V_T}{qn_it^2}+2\ln\beta-2\ln\cos\beta+ag.
\end{equation}
Differentiate with respect to $\ln t$, using $da/d\ln t=-a$:
\begin{equation}
0=-2-ag+K\frac{d\beta}{d\ln t},\qquad
K=\frac{2}{\beta}+2\tan\beta+ag',
\end{equation}
where $g'=dg/d\beta=\tan\beta+\beta\sec^2\beta$. Because $N\propto g/t$,
\begin{align}
S&=-1+\frac{g'}{g}\,\frac{2+ag}{K}
=\frac{2g'-2g/\beta-2g\tan\beta}{gK}\nonumber\\
&=\frac{2\beta(\sec^2\beta-\tan^2\beta)}{gK}=\frac{2}{K\tan\beta}.
\end{align}
The terms in $agg'$ cancel in the first line. From \eqref{exact}, $\beta/\tan\beta=n_0t/N$, $\beta\tan\beta=qNt/(8\varepsilon V_T)$ and $\beta^2\sec^2\beta=qn_st^2/(8\varepsilon V_T)$. Writing $S=(\beta/\tan\beta)/(\beta K/2)$ then yields
\begin{equation}
S=\frac{n_0t/N}{D},\qquad
D=1+\frac{qNt}{8\varepsilon V_T}+\frac{q(N+n_st)}{4CV_T}. \label{sensitivity}
\end{equation}

The numerator has a direct meaning. Cut the film at its midplane, where the field is zero, and insert a slab of thickness $dt$ with the potential frozen. The slab adds $n_0\,dt$ electrons, a relative gain of $(n_0t/N)\,d\ln t$. The divisor $D$ accounts for the fall in potential that the added charge then causes. Its second term comes from the film and its third from the oxides.

For the 20 nm film:
\begin{center}
\begin{tabular}{cccc}
$V$ (V) & $n_0t/N$ & $D$ & $S$\\
0.2 & 1.000 & 1.000 & 1.000\\
0.4 & 0.960 & 1.280 & 0.750\\
1.0 & 0.159 & 132 & 0.0012
\end{tabular}
\end{center}
At 1.0 V the three terms of $D$ are 1, 13.5 and 118. Depletion of the midplane relative to the average leaves a factor 0.159. The film's response alone would reduce this to $0.159/14.5=0.011$, and the oxides lower it by a further factor of about 9. Oxide feedback is therefore a large part of the insensitivity here, but not its sole cause. The film's own screening can be seen separately by setting $V=0.5$ V and making $C$ 1000 times larger, which holds the surface near 0.5 V: $S$ is then only 0.15.

The change with thickness is not a rigid shift of the gate-voltage axis. In subthreshold, doubling $t$ has the effect of raising $V$ by $V_T\ln2\simeq18$ mV. Near 1.0 V such a rise would increase $N$ by roughly 4\%, whereas doubling $t$ increases it by 0.05\%.

\section{Correction: confinement}

Quantum confinement changes strict proportionality. In subthreshold the film is a flat well, taken here with hard walls. A valley with mass $m$ normal to the film has levels $E_j=h^2j^2/(8mt^2)$, and its sheet density is proportional to $\sum_{j\ge1}e^{-E_j/kT}$. With $\lambda=h/\sqrt{2\pi mkT}$, the exponent is $-\alpha j^2$, where $\alpha=\pi\lambda^2/(4t^2)$. The sum over all integers, positive, negative and zero, is close to its Gaussian integral $\sqrt{\pi/\alpha}=2t/\lambda$ when $t\gtrsim\lambda$. Removing $j=0$ and halving gives
\begin{equation}
\sum_{j\ge1}e^{-E_j/kT}\simeq\frac{t}{\lambda}-\frac12.
\end{equation}
The classical result is the term $t/\lambda$, so each valley behaves as if the film were thinner by $\lambda/2$. Silicon's six valleys contribute equally to the bulk density. For a (100) film two have normal mass $0.916\,m_e$ and four have $0.19\,m_e$; the average of $\lambda/2$ is $d=4.04$ nm. Thus
\begin{equation}
N\simeq n_i(t-d)e^{V/V_T},\qquad
\frac{N_{40}}{N_{20}}\simeq\frac{40-4.04}{20-4.04}=2.25.
\end{equation}
A self-consistent Schrödinger--Poisson solution at 0.2 V also gives 2.25, with $N_{20}$ 20\% below the classical value. Both calculations use hard walls. With an oxide barrier of 3.1 eV and an oxide electron mass of $0.5\,m_e$, the wavefunctions extend slightly into the oxide; for a flat film the ratio becomes about 2.21 and the reduction 17\%. At 1.0 V the self-consistent hard-wall solution gives $N_{20}=7.46\times10^{12}\ \mathrm{cm^{-2}}$, 17\% below the classical Boltzmann value, but a ratio of 1.0006 when both films have the same mesh spacing. The value 1.0007 in the numerical output comes from unequal spacings. With the finite oxide barrier the reduction at 1.0 V is about 15\%, and the ratio remains close to 1. Between these two thicknesses, confinement changes the strong-inversion density appreciably and its thickness dependence hardly at all.

\section{The model beside real devices}

The example resembles a long planar double-gate silicon transistor with midgap metal gates; its parameters are rough. Recent fin transistors have bodies below 10 nm and thinner equivalent oxides, so both thicknesses here are large by that standard. In such bodies $d$ is comparable with $t$, and proportionality is a poor approximation. Fin sidewalls can also have another crystal orientation, which changes $d$ slightly: for a (110) surface the same hard-wall estimate gives 4.20 nm. Short channels add source and drain fields, which this one-dimensional model cannot size.

The other omissions matter less for this comparison. At 1.0 V, $n_s$ exceeds the band density of states, $2.7\times10^{19}\ \mathrm{cm^{-3}}$, so Boltzmann statistics fail near the surface; Fermi--Dirac statistics lower the classical $N_{20}$ by 1.8\%. Residual acceptor doping of $10^{15}\ \mathrm{cm^{-3}}$ in a fully depleted body, with $V$ still measured from the flat band of the undoped film, shifts the 40 nm midplane by 0.5 mV, about 2\% in local subthreshold density. The oxide field is 2.1 MV/cm, below the rough breakdown scale of 10 MV/cm, and the estimated tunnelling probability per encounter with the oxide is $2\times10^{-11}$. Operation at 358 K raises $N_{20}$ at 0.2 V about twelvefold if the silicon gap is held constant, and about sixteenfold if its narrowing with temperature is included. The classical 40-to-20 nm ratio remains close to 2. The numerical output lists the intermediate voltages as well.

\section*{Computed results}
\begin{verbatim}
temperature 300 K, thermal voltage 25.85 mV
bodies 20 and 40 nm, oxide 2 nm per side
relative permittivity: film 11.7, oxide 3.9
oxide capacitance per gate 1.727 uF/cm2
intrinsic density 1.0e+10 cm^-3
Classical sheet density from numerical Poisson solution:
 V=0.2 V: N20=4.5796e+07, N40=9.1572e+07 cm^-2, ratio 1.9996
 V=0.4 V: N20=8.3295e+10, N40=1.3043e+11 cm^-2, ratio 1.5659
 V=0.6 V: N20=1.9836e+12, N40=2.0195e+12 cm^-2, ratio 1.0181
 V=0.8 V: N20=5.2710e+12, N40=5.2812e+12 cm^-2, ratio 1.0019
 V=1.0 V: N20=8.9964e+12, N40=9.0007e+12 cm^-2, ratio 1.0005
weak law n_i t exp(V/V_T), 20 nm: 4.5802e+07 cm^-2
weak law n_i t exp(V/V_T), 40 nm: 9.1604e+07 cm^-2
thickness-free strong limit 9.0022e+12 cm^-2
V=0.2 V, 20 nm: psi_s=0.20000, psi_0=0.20000 V
   n_s=2.290e+13, n_0=2.290e+13 cm^-3
V=0.2 V, 40 nm: psi_s=0.20000, psi_0=0.19999 V
   n_s=2.290e+13, n_0=2.289e+13 cm^-3
V=1.0 V, 20 nm: psi_s=0.58259, psi_0=0.46754 V
   n_s=6.124e+19, n_0=7.151e+17 cm^-3
V=1.0 V, 40 nm: psi_s=0.58239, psi_0=0.43351 V
   n_s=6.077e+19, n_0=1.917e+17 cm^-3
midplane ceiling, 20 nm: 8.249e+17 cm^-3
midplane ceiling, 40 nm: 2.062e+17 cm^-3
20 nm, V=0.2 V: n_0 t/N=1.0000, D=1.0002, dlnN/dlnt=0.99983
20 nm, V=0.4 V: n_0 t/N=0.9598, D=1.2804, dlnN/dlnt=0.74964
20 nm, V=1.0 V: n_0 t/N=0.1590, D=132.4374, dlnN/dlnt=0.00120
20 nm, surface held near 0.5 V: n_0 t/N=0.5233, D=3.4927, dlnN/dlnt=0.1498
band density of states N_c 2.738e+19 cm^-3
masses 0.916 and 0.19 m_e, dead width 4.040 nm
Fermi-Dirac, V=0.2 V: N20=4.580e+07, N40=9.157e+07 cm^-2, ratio 1.9996
Fermi-Dirac, V=1.0 V: N20=8.834e+12, N40=8.840e+12 cm^-2, ratio 1.0007
quantum, V=0.2 V: N20=3.655e+07, N40=8.234e+07 cm^-2, ratio 2.2530
quantum, V=1.0 V: N20=7.464e+12, N40=7.469e+12 cm^-2, ratio 1.0007
classical at 358 K, V=0.2 V: N20=5.692e+08, N40=1.136e+09 cm^-2, ratio 1.9955
classical at 358 K, V=1.0 V: N20=9.168e+12, N40=9.175e+12 cm^-2, ratio 1.0007
doping 1e+15 cm^-3 shifts 40 nm midplane by 0.49 mV
hole/electron ratio at 0.2 V: 1.9e-07
oxide drop at 1.0 V, 20 nm: 0.4174 V, field 2.09 MV/cm
oxide barrier 3.1 eV, mass 0.5 m_e: WKB transmission 2.0e-11
intrinsic density at 358 K 4.36e+11 cm^-3 (gap 1.12 eV)
\end{verbatim}
